# Entry into a parabolic-index bend without residual mode excitation, using a linear curvature ramp: a numerical check

```python
# RESULT UNDER TEST
# A guide with n^2 = n0^2 (1 - g^2 x^2) and axis curvature kappa(s) acts on light
# as a forced oscillator: (i/k) psi_s = -psi_xx/(2k^2) + (g^2 x^2/2 - kappa x) psi.
# A linear ramp 0 -> kappa1 of length L excites the modes of the final bend with
# mean number N = k kappa1^2/(2 g^3) * [sin(gL/2)/(gL/2)]^2, zero for gL = 2 pi m.
# SYMBOLS: x outward offset, s distance along the axis, k = 2 pi n0/wavelength,
# g oscillation wavenumber, d = kappa1/g^2 outward shift of the bend modes.
# All lengths are in micrometres (um).
import math
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.special import eval_laguerre

# ---------- example: graded-index polymer guide, rough typical values ----------
wavelength, n0, half_width, index_drop, radius = 0.85, 1.52, 25.0, 0.015, 5000.0
attenuation_db_per_cm = 0.05
k = 2 * np.pi * n0 / wavelength
g = math.sqrt(1 - ((n0 - index_drop) / n0) ** 2) / half_width
kappa1 = 1 / radius
period = 2 * np.pi / g
d = kappa1 / g**2
N0 = k * kappa1**2 / (2 * g**3)
DB = 10 / math.log(10)


def mean_excitation(length, kappa_end=kappa1, g_val=g):
    u = g_val * length / 2
    return k * kappa_end**2 / (2 * g_val**3) * (math.sin(u) / u) ** 2


# ---------- curved coordinates: identities on concrete test functions ----------
s_, x_ = sp.symbols("s x", real=True)
R_ = sp.Integer(3)
X_, Y_ = (R_ + x_) * sp.cos(s_ / R_), (R_ + x_) * sp.sin(s_ / R_)
F_ = sp.sin(2 * X_) * sp.exp(Y_ / 2)          # Cartesian Laplacian is (-4 + 1/4) F


def curved_laplacian(E, h):
    return (sp.diff(sp.diff(E, s_) / h, s_) + sp.diff(h * sp.diff(E, x_), x_)) / h


point = {s_: sp.Rational(7, 10), x_: sp.Rational(2, 5)}
gap = curved_laplacian(F_, 1 + x_ / R_) - (sp.Rational(1, 4) - 4) * F_
assert abs(float(gap.subs(point).evalf(20))) < 1e-11
kap_ = sp.sin(s_) / 5
h_ = 1 + kap_ * x_
chi_ = sp.exp(sp.sin(s_ * x_) + x_ / 3)
left = h_**2 * curved_laplacian(sp.sqrt(h_) * chi_, h_) / sp.sqrt(h_)
right = (sp.diff(chi_, s_, 2) + h_ * sp.diff(h_ * chi_, x_, 2) + kap_**2 / 4 * chi_
         + (sp.diff(h_, s_, 2) / (2 * h_)
            - 3 * sp.diff(h_, s_) ** 2 / (4 * h_**2)) * chi_)
assert abs(float((left - right).subs(point).evalf(20))) < 1e-11


# ---------- numerical tools for the paraxial equation ----------
def second_derivative(n, dx):
    i = np.arange(n)
    diff = i[:, None] - i[None, :]
    safe = np.where(diff == 0, 1, diff)
    sign = np.where(diff % 2 == 0, 1.0, -1.0)
    return np.where(diff == 0, -np.pi**2 / 3, -2 * sign / safe**2) / dx**2


dx = 0.5
x = (np.arange(256) - 128) * dx
q = 2 * np.pi * np.fft.fftfreq(x.size, dx)
D2 = second_derivative(x.size, dx)


def paraxial_modes(kappa, k_val=k):
    H = -D2 / (2 * k_val**2) + np.diag(g**2 * x**2 / 2 - kappa * x)
    return np.linalg.eigh(H)[1]


def propagate(field, length, curvature, k_val=k):
    steps = math.ceil(2000 * length / period)
    ds = length / steps
    half = np.exp(-1j * q**2 * ds / (4 * k_val))
    well = np.exp(-1j * k_val * g**2 * x**2 / 2 * ds)
    psi = field.astype(complex)
    for j in range(steps):
        psi = np.fft.ifft(half * np.fft.fft(psi))
        psi = psi * well * np.exp(1j * k_val * curvature((j + 0.5) * ds) * x * ds)
        psi = np.fft.ifft(half * np.fft.fft(psi))
    return psi


def linear_ramp(length, end=kappa1):
    return lambda s: end * s / length


def populations(psi, modes):
    return np.abs(modes.T @ psi) ** 2


straight, bent = paraxial_modes(0.0), paraxial_modes(kappa1)

# ---------- linear ramp: Poisson law, trajectory, survival of a higher mode ----------
table = []
for periods in (0.5, 1.0, 1.5, 2.0, 2.5):
    L = periods * period
    psi = propagate(straight[:, 0], L, linear_ramp(L))
    pops = populations(psi, bent)
    N = mean_excitation(L)
    for n in range(5):
        assert abs(pops[n] - math.exp(-N) * N**n / math.factorial(n)) < 1e-5
    excited = pops[1:40].sum()
    table.append((periods, N, excited))
    if periods in (1.0, 2.0):
        assert excited < 1e-7
    if periods == 1.0:
        straight_survival = populations(psi, straight)[0]
        assert abs(straight_survival - math.exp(-N0)) < 1e-5

L = 0.7 * period
psi = propagate(straight[:, 0], L, linear_ramp(L))
centre = float(np.sum(x * np.abs(psi) ** 2))
assert abs(centre - kappa1 / (g**2 * L) * (L - math.sin(g * L) / g)) < 1e-3

L = 0.5 * period
N = mean_excitation(L)
psi = propagate(straight[:, 2], L, linear_ramp(L))
survival2 = populations(psi, bent)[2]
assert abs(survival2 - math.exp(-N) * eval_laguerre(2, N) ** 2) < 1e-5

# excitation halfway through a one-period ramp, relative to the local bend modes
psi = propagate(straight[:, 0], period / 2, linear_ramp(period / 2, kappa1 / 2))
mid_survival = populations(psi, paraxial_modes(kappa1 / 2))[0]
N_mid = -math.log(mid_survival)
assert abs(N_mid - N0 / np.pi**2) < 1e-5

# ---------- general ramp integral, tried on a raised-cosine ramp ----------
cosine_N = {}
for periods in (0.8, 1.0, 1.5):
    L = periods * period
    slope = lambda s: kappa1 * np.pi / (2 * L) * math.sin(np.pi * s / L)
    re = quad(lambda s: slope(s) * math.cos(g * s), 0, L, epsabs=1e-13)[0]
    im = quad(lambda s: slope(s) * math.sin(g * s), 0, L, epsabs=1e-13)[0]
    N_integral = k / (2 * g**3) * (re**2 + im**2)
    psi = propagate(straight[:, 0], L,
                    lambda s: kappa1 * math.sin(np.pi * s / (2 * L)) ** 2)
    cosine_N[periods] = -math.log(populations(psi, bent)[0])
    assert abs(cosine_N[periods] - N_integral) < 1e-5
assert abs(cosine_N[1.0] - N0 / 9) < 1e-5


# ---------- whole periods carry any field across, with a known phase ----------
def lopsided(y):
    return (1 + 0.2 * y) * np.exp(-((y - 3) ** 2) / 50 + 0.2j * y)


for m in (1, 2):
    L = m * period
    start, target = lopsided(x), lopsided(x - d)
    out = propagate(start, L, linear_ramp(L))
    theta = k * kappa1**2 / (2 * g**2) * (L / 3 + 1 / (g**2 * L))
    overlap = np.vdot(target, out) / np.vdot(start, start).real
    assert abs(overlap - (-1) ** m * np.exp(1j * theta)) < 1e-4
    if m == 1:
        theta_one = theta

# same length at another wavelength, with n0 and g held fixed
other_wavelength = 1.31
k_other = 2 * np.pi * n0 / other_wavelength
psi = propagate(paraxial_modes(0.0, k_other)[:, 0], period,
                linear_ramp(period), k_other)
other_excited = populations(psi, paraxial_modes(kappa1, k_other))[1:40].sum()
assert other_excited < 1e-7

# ---------- full curved operator, finite core: what the model neglects ----------
xf = np.arange(-36.0, 37.0, 1.0)
D2f = second_derivative(xf.size, 1.0)


def full_modes(kappa, quartic):
    h = 1 + kappa * xf
    r2 = np.minimum((xf / half_width) ** 2, 1.0)
    n2 = 1 - (g * half_width) ** 2 * ((1 - quartic) * r2 + quartic * r2**2)
    A = h[:, None] * D2f * h[None, :] + np.diag(kappa**2 / 4 + k**2 * h**2 * n2)
    w, v = np.linalg.eigh(A)
    return np.sqrt(w[::-1]), v[:, ::-1]


def full_residual(length, mode_list, quartic=0.0, steps=400):
    fields = full_modes(0.0, quartic)[1][:, mode_list].astype(complex)
    ds = length / steps
    for j in range(steps):
        beta, v = full_modes(kappa1 * (j + 0.5) / steps, quartic)
        fields = v @ (np.exp(1j * (beta - k) * ds)[:, None] * (v.T @ fields))
    final = full_modes(kappa1, quartic)[1][:, mode_list]
    return 1 - np.abs(np.sum(final * fields, axis=0)) ** 2


beta_full, v_full = full_modes(kappa1, 0.0)
shift_full = float(np.sum(xf * v_full[:, 0] ** 2))
dbeta_full = beta_full[0] - k
dbeta_model = k * kappa1**2 / (2 * g**2) - g / 2
assert abs(shift_full / d - 1) < 0.02
assert abs(dbeta_full / dbeta_model - 1) < 0.02

res_half = full_residual(period / 2, [0])[0]
res0, res4 = full_residual(period, [0, 4])
res_quartic = full_residual(period, [0], quartic=0.1)[0]
assert abs(res_half / (1 - math.exp(-mean_excitation(period / 2))) - 1) < 0.03
assert res0 < 1e-4 and res4 < 1e-2
assert res_quartic > res0

# size of the dropped ramp-rate term against the oscillator scale k*g, at x = core edge
rate_term = 0.75 * (kappa1 / period * half_width) ** 2 / (k * g)

# tunnelling from the lowest bend mode through the barrier to the outer cladding
level = -kappa1**2 / (2 * g**2) + g / (2 * k)
inner = d + 1 / math.sqrt(k * g)
outer = ((g * half_width) ** 2 / 2 - level) / kappa1


def decay(y):
    V = g**2 * min(abs(y), half_width) ** 2 / 2 - kappa1 * y
    return k * math.sqrt(max(2 * (V - level), 0.0))


action = quad(decay, inner, half_width)[0] + quad(decay, half_width, outer)[0]
log10_tunnel = -2 * action / math.log(10)
assert log10_tunnel < -10

N_contrast = mean_excitation(period, g_val=g * math.sqrt(1.1))
absorption_db = attenuation_db_per_cm * period * 1e-4

# ---------- printed numbers ----------
print(f"wavelength: {wavelength} um")
print(f"axial index n0: {n0}")
print(f"core half-width: {half_width} um")
print(f"index drop axis to edge: {index_drop}")
print(f"final bend radius: {radius:.0f} um")
print(f"final curvature kappa1: {kappa1:.2e} 1/um")
print(f"k: {k:.4f} 1/um")
print(f"g: {g:.6f} 1/um")
print(f"mode width 1/sqrt(kg): {1 / math.sqrt(k * g):.3f} um")
print(f"one-period ramp length: {period:.1f} um = {period / 1000:.4f} mm")
print(f"angle turned in that ramp: {math.degrees(kappa1 * period / 2):.2f} deg")
print(f"bend-mode shift d: {d:.3f} um")
print(f"abrupt junction N0: {N0:.4f}")
print(f"abrupt junction, fraction converted to other modes: {1 - math.exp(-N0):.4f}")
print(f"abrupt junction, conversion out of the launched mode: {DB * N0:.3f} dB")
print("ramp/period | N formula | mode conversion dB | excited fraction, propagated")
for periods, N, excited in table:
    print(f"  {periods:.1f} | {N:.5f} | {DB * N:.4f} | {excited:.3e}")
print(f"one period, power in straight mode 0: {straight_survival:.4f}")
print(f"mid-ramp N of one-period ramp: {N_mid:.4f}")
print(f"half period, survival of mode 2: {survival2:.4f}")
print(f"phase Theta, one period: {theta_one:.4f} rad")
print(f"raised cosine, 1.0 period, N: {cosine_N[1.0]:.4f}")
print(f"raised cosine, 1.5 period, N: {abs(cosine_N[1.5]):.1e}")
print(f"one period at {other_wavelength} um, excited: {other_excited:.1e}")
print("Full curved operator with finite core:")
print(f"  bend-mode shift: {shift_full:.3f} um")
print(f"  beta0 - k, full: {dbeta_full:.6f} 1/um")
print(f"  beta0 - k, oscillator: {dbeta_model:.6f} 1/um")
print(f"  half period, fraction converted to other modes: {res_half:.4f}")
print(f"  one period, lost from mode 0: {res0:.2e}")
print(f"  one period, lost from mode 4: {res4:.2e}")
print(f"  same, 10% quartic profile, mode 0: {res_quartic:.2e}")
print(f"  quartic-profile mode conversion: {-10 * math.log10(1 - res_quartic):.4f} dB")
print(f"dropped ramp-rate term / (k g): {rate_term:.1e}")
print(f"10% higher contrast, N: {N_contrast:.2e}")
print(f"10% higher contrast, mode conversion: {DB * N_contrast:.4f} dB")
print(f"outer caustic of the lowest bend mode: {outer:.1f} um")
print(f"log10 of tunnelling factor, lowest bend mode: {log10_tunnel:.1f}")
print(f"attenuation assumed: {attenuation_db_per_cm} dB/cm")
print(f"attenuation over one-period ramp: {absorption_db:.4f} dB")
print("every check passed")
```

It prints:

```
wavelength: 0.85 um
axial index n0: 1.52
core half-width: 25.0 um
index drop axis to edge: 0.015
final bend radius: 5000 um
final curvature kappa1: 2.00e-04 1/um
k: 11.2358 1/um
g: 0.005606 1/um
mode width 1/sqrt(kg): 3.985 um
one-period ramp length: 1120.9 um = 1.1209 mm
angle turned in that ramp: 6.42 deg
bend-mode shift d: 6.365 um
abrupt junction N0: 1.2757
abrupt junction, fraction converted to other modes: 0.7208
abrupt junction, conversion out of the launched mode: 5.540 dB
ramp/period | N formula | mode conversion dB | excited fraction, propagated
  0.5 | 0.51704 | 2.2455 | 4.037e-01
  1.0 | 0.00000 | 0.0000 | 2.153e-13
  1.5 | 0.05745 | 0.2495 | 5.583e-02
  2.0 | 0.00000 | 0.0000 | 2.155e-13
  2.5 | 0.02068 | 0.0898 | 2.047e-02
one period, power in straight mode 0: 0.2792
mid-ramp N of one-period ramp: 0.1293
half period, survival of mode 2: 0.0059
phase Theta, one period: 2.8749 rad
raised cosine, 1.0 period, N: 0.1417
raised cosine, 1.5 period, N: 4.2e-14
one period at 1.31 um, excited: 1.4e-13
Full curved operator with finite core:
  bend-mode shift: 6.342 um
  beta0 - k, full: 0.004326 1/um
  beta0 - k, oscillator: 0.004348 1/um
  half period, fraction converted to other modes: 0.4008
  one period, lost from mode 0: 6.02e-06
  one period, lost from mode 4: 1.46e-04
  same, 10% quartic profile, mode 0: 2.56e-03
  quartic-profile mode conversion: 0.0111 dB
dropped ramp-rate term / (k g): 2.4e-10
10% higher contrast, N: 2.38e-03
10% higher contrast, mode conversion: 0.0103 dB
outer caustic of the lowest bend mode: 51.0 um
log10 of tunnelling factor, lowest bend mode: -25.6
attenuation assumed: 0.05 dB/cm
attenuation over one-period ramp: 0.0056 dB
every check passed
```
